# Why the barrier mass enters the binding threshold of a spherical dot

**Q:** I want to know how small a spherical quantum dot can be and still hold an electron. I wrote the s-state wave function as \(u(r)/r\), treated \(u\) as a one-dimensional problem with \(u'/m\) continuous, and found a smallest radius that contains the well mass but not the barrier mass. Is that right?

**A:** No, unless the two masses are equal. The error is in the quantity you made continuous, so let me start from the equation.

Let the dot have radius \(R\), with effective mass \(m_w\) inside and \(m_b\) outside. The potential is \(-V_0\) inside and zero outside, so a bound state has \(E=-|E|<0\). The envelope function \(\psi\) obeys

\[
-\frac{\hbar^2}{2}\nabla\cdot\left(\frac{1}{m}\nabla\psi\right)+V\psi=E\psi .
\]

Placing \(1/m\) between the two derivatives is an assumption of the model. It makes the operator Hermitian and conserves probability current across the interface. Another ordering can give other matching conditions, and then the result below need not hold.

Integrate the equation over a thin shell around \(r=R\). The terms \(V\psi\) and \(E\psi\) are finite, so their integrals vanish with the shell thickness. The divergence term leaves the difference of \((1/m)\,\partial\psi/\partial r\) between the two faces, which must therefore be zero. The conditions at \(R\) are

\[
\psi\ \text{continuous},\qquad \frac{1}{m}\frac{\partial\psi}{\partial r}\ \text{continuous}.
\]

They apply to \(\psi\), the full radial function. Since \(\psi'=u'/r-u/r^2\), continuity of \(\psi'/m\) differs from continuity of \(u'/m\) whenever \(m\) jumps.

**Q:** What threshold follows from the correct condition?

**A:** Within each region the mass is constant, and for an s state \(\nabla^2\psi=u''/r\). Hence \(u''=-k^2u\) inside and \(u''=\kappa^2u\) outside, with

\[
k^2=\frac{2m_w(V_0-|E|)}{\hbar^2},\qquad \kappa^2=\frac{2m_b|E|}{\hbar^2}.
\]

Finiteness at the centre requires \(u(0)=0\), and normalisation requires decay outside:

\[
\psi=\frac{A\sin kr}{r}\ (r<R),\qquad \psi=\frac{B\,e^{-\kappa r}}{r}\ (r>R).
\]

Dividing the flux condition by the continuous \(\psi\) removes \(A\) and \(B\). The logarithmic derivatives are \(k\cot kR-1/R\) inside and \(-\kappa-1/R\) outside, so

\[
\frac{1}{m_w}\left(k\cot kR-\frac1R\right)=-\frac{1}{m_b}\left(\kappa+\frac1R\right).
\]

Multiply by \(m_wR\) and define \(\beta=m_w/m_b\):

\[
kR\cot kR=1-\beta(1+\kappa R).
\]

At threshold \(|E|\to0\), so \(\kappa\to0\) and \(k\to k_0=\sqrt{2m_wV_0}/\hbar\). The critical radius is

\[
R_c=\frac{X_c}{k_0},\qquad X_c\cot X_c=1-\beta,\qquad 0<X_c<\pi .
\]

The two \(1/R\) terms come from differentiating the factor \(1/r\). They cancel for equal masses, which leaves \(\cot X_c=0\) and \(X_c=\pi/2\), your result.

**Q:** Does that equation really separate bound from unbound? It could be just one point on a more complicated curve.

**A:** It separates them. Write \(x=kR\), \(y=\kappa R\) and \(X_0=k_0R\). The definitions of \(k\) and \(\kappa\) give \(x^2=X_0^2-\beta y^2\). A level is a zero, at \(y>0\), of

\[
F(y)=x\cot x-1+\beta(1+y).
\]

The function \(x\cot x\) falls steadily on \((0,\pi)\), because

\[
\frac{d}{dx}(x\cot x)=\frac{\sin2x-2x}{2\sin^2x}<0 .
\]

It starts at 1 and goes to \(-\infty\), so it takes the value \(1-\beta\) once, at \(X_c\).

As \(y\) grows, \(x\) shrinks, so both \(x\cot x\) and \(\beta y\) increase, and \(F\) increases. At the largest \(y\), where \(x\to0\), \(F=\beta(1+y)>0\). For \(X_0<\pi\) there is therefore a zero at positive \(y\) if and only if \(F(0)<0\), which means \(X_0>X_c\). For \(X_0\ge\pi\), start from \(x\) just below \(\pi\), where \(F\to-\infty\); a zero again exists.

At \(R=R_c\) itself, \(\psi\propto1/r\) outside. Then \(\int r^2|\psi|^2dr\) diverges, so this is not a bound state. Binding requires \(R>R_c\).

States with angular momentum \(l>0\) do not bind earlier. Their energy contains the extra positive term \(\hbar^2l(l+1)/(2mr^2)\), so the same radial function used with \(l=0\) has a lower energy.

**Q:** I accept the algebra, but I still like thinking in terms of \(u\). What is missing from my one-dimensional picture?

**A:** A force at the interface. Since \(r^2\psi'=ru'-u\),

\[
\frac{d}{dr}\left(\frac{r^2\psi'}{m}\right)
=r\left(\frac{u'}{m}\right)'+\frac{u'}{m}-\frac{u'}{m}-u\left(\frac1m\right)'.
\]

The middle terms cancel. The radial divergence is this expression divided by \(r^2\); multiplying the whole wave equation by \(r\) then gives

\[
-\frac{\hbar^2}{2}\left(\frac{u'}{m}\right)'+\frac{\hbar^2}{2r}\left(\frac1m\right)'u+Vu=Eu .
\]

The inverse mass jumps by \(1/m_b-1/m_w\), so the second term is a potential \(g\,\delta(r-R)\) with

\[
g=\frac{\hbar^2}{2R}\left(\frac1{m_b}-\frac1{m_w}\right).
\]

It attracts when the barrier mass is the heavier one and repels when it is the lighter. Integrating across \(R\) shows that \(u'/m\) jumps by \((u/R)(1/m_b-1/m_w)\). At threshold \(u'=0\) outside, so

\[
-\frac{u'(R^-)}{m_w}=\frac{u(R)}{R}\left(\frac1{m_b}-\frac1{m_w}\right).
\]

Multiplication by \(-m_wR/u(R)\) gives \(X_c\cot X_c=1-\beta\) again.

This cause was tested by minimising the energy numerically with piecewise linear functions, without imposing the threshold formula. For seven values of \(\beta\) from 0.01 to 4, the \(u\) problem without the delta term gave 1.571 each time, to three decimals. With the term restored, each threshold agreed with the root \(X_c\) to within 0.05 %.

**Q:** Why should the barrier mass matter physically, when the binding energy is going to zero and the electron is about to leave?

**A:** Because the tail outside costs kinetic energy even at threshold. For a spherically symmetric tail that vanishes at infinity, the Cauchy–Schwarz inequality gives

\[
|\psi(R)|^2=\left|\int_R^\infty\psi'\,dr\right|^2
\le\int_R^\infty\frac{dr}{r^2}\int_R^\infty r^2|\psi'|^2dr
=\frac1R\int_R^\infty r^2|\psi'|^2dr .
\]

The kinetic energy outside is therefore at least

\[
T_{\rm tail}=\frac{\hbar^2}{2m_b}\,4\pi R\,|\psi(R)|^2 ,
\]

and the threshold tail \(\psi(R)R/r\) reaches this minimum. In one dimension the factor \(1/r^2\) is absent, the first integral diverges, and the cost can be made as small as one likes by stretching the tail. In three dimensions it cannot.

Multiply the wave equation at \(E=0\) by \(\psi\) and integrate over all space. The surface term at infinity vanishes, since \(r^2\psi\psi'\propto1/r\), and

\[
\frac{\hbar^2}{2m_w}\int_{r<R}|\nabla\psi|^2d^3r+T_{\rm tail}
=V_0\int_{r<R}|\psi|^2d^3r .
\]

The well has to pay for the curvature inside and for the tail. A heavier barrier mass makes the tail cheaper, so a smaller well suffices.

**Q:** Can I get a quick estimate from that picture?

**A:** You can get an upper bound. Take \(\psi=1\) inside and \((R/r)e^{-\kappa(r-R)}\) outside. As \(\kappa\to0\), the kinetic energy tends to \(4\pi R\hbar^2/(2m_b)\), while the potential energy is \(-V_0\,4\pi R^3/3\). If their sum is negative in the limit, it is also negative for some small positive \(\kappa\), where the function is normalisable. A bound state then exists, so

\[
R_c\le\sqrt3\,\frac{\hbar}{\sqrt{2m_bV_0}} .
\]

The well mass is absent because the trial function has no curvature inside. The bound becomes the true value as \(\beta\to0\). In that limit \(X_c\) is small, \(X_c\cot X_c\approx1-X_c^2/3\), and the threshold condition gives \(X_c\approx\sqrt{3\beta}\). Since \(k_0=\sqrt\beta\,\sqrt{2m_bV_0}/\hbar\), this is the bound.

In the opposite limit, \(\beta\to\infty\), put \(X_c=\pi-\epsilon\). Then \(X_c\cot X_c\approx-\pi/\epsilon\), so \(\epsilon\approx\pi/\beta\) and \(X_c\to\pi\). A very light barrier makes the tail so expensive that the wave function nearly vanishes at the surface.

**Q:** So is the critical radius a function of the mass ratio?

**A:** The dimensionless number \(k_0R_c\) is. The radius also depends on \(V_0\) and on one of the masses, so a comparison must say which mass is held fixed.

Let \(f(X)=X\cot X\). Using \(1/\sin^2X=1+\cot^2X\),

\[
Xf'(X)=X\cot X-\frac{X^2}{\sin^2X}=f-f^2-X^2 .
\]

At threshold \(f=1-\beta\), hence \(f-f^2=\beta(1-\beta)\), and

\[
X_cf'(X_c)=-\beta s,\qquad s=\frac{X_c^2-\beta(1-\beta)}{\beta}.
\]

Differentiating \(f(X_c)=1-\beta\) gives \(f'(X_c)\,dX_c/d\beta=-1\), so \(d\ln X_c/d\ln\beta=1/s\). With \(R_c=X_c\hbar/\sqrt{2m_wV_0}\) and \(V_0\) fixed,

\[
\left.\frac{\partial\ln R_c}{\partial\ln m_b}\right|_{m_w}=-\frac1s,\qquad
\left.\frac{\partial\ln R_c}{\partial\ln m_w}\right|_{m_b}=-\frac12+\frac1s .
\]

The computed roots show the contrast. From \(\beta=0.01\) to \(\beta=1\), \(X_c\) rises from 0.173 to 1.571. At fixed \(m_w\), the radius therefore grows ninefold as the barrier becomes lighter. At fixed \(m_b\), the radius follows \(X_c/\sqrt\beta\), which falls from 1.730 to 1.571. A hundredfold increase of the well mass then shrinks the radius by 9 %. In this range the barrier mass is the main control. For very large \(\beta\), \(s\approx\beta\) and the roles reverse: \(R_c\) follows \(m_w^{-1/2}\).

**Q:** Let me put in numbers for GaAs in AlGaAs.

**A:** Take the rough values \(m_w=0.067\,m_0\), \(m_b=0.092\,m_0\) and \(V_0=0.25\) eV, where \(m_0\) is the free-electron mass. With \(\hbar^2/(2m_0)=0.03810\) eV nm²,

\[
\beta=\frac{0.067}{0.092}=0.728,\qquad
k_0=\sqrt{\frac{0.067\times0.25}{0.03810}}=0.663\ \text{nm}^{-1}.
\]

The root of \(X\cot X=0.272\) is \(X_c=1.376\), so

\[
R_c=\frac{1.376}{0.663}=2.075\ \text{nm}=2.075\times10^{-9}\ \text{m}.
\]

Your condition gives \((\pi/2)/0.663=2.37\) nm, which is 14 % above \(R_c\). The upper bound is 2.23 nm. At threshold the tail takes 86 % of the kinetic cost and the interior 14 %.

The delta term has strength \(g=-0.0745\) eV nm. Near \(u'=0\), a layer of well material of thickness \(d\) changes \(u'\) by about \(-k_0^2ud\), the same effect as a delta of strength \(-V_0d\). Here \(d=0.0745/0.25=0.30\) nm, close to the 0.29 nm between the two radii.

For these masses \(s=2.33\), so the exponents are \(-0.43\) for \(m_b\) and \(-0.07\) for \(m_w\).

**Q:** If I make the dot slightly larger than 2.075 nm, is the electron safely held?

**A:** No. The binding energy starts quadratically. Let \(\delta=R/R_c-1\) be small. To first order in \(y=\kappa R\), \(x\) equals \(X_0=X_c(1+\delta)\), because \(x^2\) differs from \(X_0^2\) only by \(\beta y^2\). Expanding \(f(X_0)=1-\beta-\beta y\) about \(X_c\) gives \(X_cf'(X_c)\,\delta=-\beta y\). Therefore

\[
\kappa R\approx s\,\delta,\qquad
|E|\approx\frac{\hbar^2s^2}{2m_bR_c^2}\,\delta^2 .
\]

At \(R=2.2\) nm, \(\delta=0.060\) and the estimate is \(\kappa R=0.14\). The full level equation gives a decay length \(1/\kappa=15.9\) nm, hence \(\kappa R=2.2/15.9=0.14\) as well. The binding energy from the full equation is 1.6 meV; the quadratic estimate already gives 1.9 meV here and 22 meV at 2.5 nm, so it serves only very near threshold. The full value rises to 14 meV at 2.5 nm, 44 meV at 3.0 nm and 97 meV at 4.0 nm. These energies are far more sensitive to the inputs than \(R_c\) is: with \(V_0\) 10 % lower, the four values become 0.02, 7.0, 31 and 79 meV.

At 300 K, \(k_BT=25.9\) meV, and the binding energy equals this at \(R=2.71\) nm, about 30 % above \(R_c\). That is a comparison of energies; the actual occupation also depends on the states available in the barrier and on the electron density.

There is an upper end to the one-level range too. The first p level appears at 4.45 nm. A second s level needs \(kR>\pi\), hence \(R>\pi/0.663=4.74\) nm. Between 2.075 and 4.45 nm this model has one bound orbital, which can be filled with either spin.

**Q:** How far should I trust 2.075 nm for a real dot?

**A:** As a model estimate only. For a height-to-width ratio of 0.25 or more, the effects sized below each shift \(R_c\), or its upper bound, by less than ten per cent, but that is not a total error: the operator ordering and the envelope function itself, discussed after the list, are further sources of error. The masses and well depth are in the range used for GaAs in AlGaAs with roughly 30 % aluminium. A real dot need not be spherical, and its interface need not be sharp. Each change below is relative to the model's own reference value, with the other parameters held fixed.

- **Flattening.** For a non-spherical dot, take again a trial function that is constant inside. The length \(R\) in its smallest tail cost is then replaced by the electrostatic capacitance length \(C\) of the surface. For a spheroid of half-width \(a\) and half-height \(c<a\), electrostatics gives \(C=\sqrt{a^2-c^2}/\arccos(c/a)\). The trial bound on the equal-volume radius scales as the square root of \(C\) over that radius. It rises by 2 % for a height-to-width ratio of 0.5 and by 8 % for 0.25. These are shifts of the bound. The threshold itself, solved in spheroidal coordinates for these masses, rises by 1.8 % and 6.8 %. Flatter dots pass ten per cent: the threshold rises by 12 % at a ratio of 0.15 and by 18 % at 0.1.
- **Well depth.** At fixed masses \(R_c\propto V_0^{-1/2}\), so a depth 10 % lower raises \(R_c\) by 5.4 %.
- **Nonparabolicity.** At threshold the electron inside lies \(V_0\) above the well's band edge. With a rough gap of 1.5 eV and \(m_w(1+V_0/1.5\ \text{eV})\), the well mass becomes \(0.078\,m_0\) and \(R_c\) falls by 1.2 %. The 17 % mass change does little because its exponent is only \(-0.07\), but this assumes that the same mass enters \(k\) and the matching condition. With the velocity mass \(m_w(1+2V_0/1.5\ \text{eV})\) in the matching, \(R_c\) rises by 4.4 % instead, so the sign of this correction is not settled. The first p level moves from 4.45 nm to 4.24 or 4.36 nm, and the binding at 2.2 nm to 2.5 or 0.1 meV, for the two choices.
- **Interface grading.** Linear ramps of mass and potential over 0.5 nm change \(R_c\), measured to the midpoint of the ramp, by about 0.1 %.

The ordering of \(1/m\) and the derivatives can matter more than any item in this list except strong flattening. With the kinetic operator \(\tfrac12m^{-1/2}p^2m^{-1/2}\), where \(p\) is the momentum operator, \(m^{-1/2}\psi\) and its derivative are continuous. Then \(\psi'/\psi\) is continuous, the threshold is \(X_c=\pi/2\), and the radius is 2.37 nm, 14 % above 2.075 nm. This equals your first value, but it comes from a different model, in which \(\psi\) itself jumps at the interface.

The error of the envelope function itself is not sized. A sphere 4.2 nm across spans only about seven lattice constants, where an envelope function with bulk masses is being stretched. An atomistic calculation would be needed to judge that error.

For design, use the threshold to rule out dots that are too small within this model, and the full level equation to choose a radius with enough binding. The numerical output lists the roots and levels used here.

## Calculated quantities

```
beta | X_c formula | X_c elements | u, no delta | X_c/sqrt(beta)
 0.01 | 0.1730 | 0.1731 | 1.5708 | 1.7303
 0.10 | 0.5423 | 0.5424 | 1.5708 | 1.7148
 0.25 | 0.8447 | 0.8449 | 1.5708 | 1.6895
 0.50 | 1.1656 | 1.1658 | 1.5708 | 1.6484
 1.00 | 1.5708 | 1.5711 | 1.5709 | 1.5708
 2.00 | 2.0288 | 2.0290 | 1.5709 | 1.4345
 4.00 | 2.4556 | 2.4559 | 1.5711 | 1.2278
limits of X_c/sqrt(beta): sqrt(3) = 1.7321 at beta -> 0
input: m_w = 0.067 m0, m_b = 0.092 m0, V0 = 0.25 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
beta = 0.7283, 1 - beta = 0.2717
k0 = 0.6630 1/nm, X_c = 1.3758
critical radius R_c = 2.075 nm = 2.075e-09 m
radius from continuous u'/m (mistaken) = 2.369 nm, too large by 14.2 %
variational upper bound on R_c = 2.229 nm
interface delta strength at R_c = -0.0745 eV nm
share of kinetic cost at threshold: tail 85.9 %, inside 14.1 %
slope s = 2.3273; d ln R_c/d ln m_b = -0.430, d ln R_c/d ln m_w = -0.070
R = 2.2 nm: binding = 1.65 meV, 1/kappa = 15.86 nm
R = 2.5 nm: binding = 14.06 meV, 1/kappa = 5.43 nm
R = 3.0 nm: binding = 43.52 meV, 1/kappa = 3.08 nm (elements: 43.51 meV)
R = 4.0 nm: binding = 97.21 meV, 1/kappa = 2.06 nm (elements: 97.20 meV)
k_B T at 300 K = 25.85 meV; binding equals it at R = 2.708 nm
critical radius of the first p level = 4.45 nm
neglected effects, change of R_c:
nonparabolic well, gap 1.5 eV: m_w -> 0.0782 m0, R_c = 2.051 nm (-1.2 %)
interface graded over 0.5 nm: R_c = 2.074 nm (-0.1 %)
dielectric self-energy (eps 12.9 in 12.0): 2.0 meV, R_c +0.4 %
flattened dot, height/width 0.5: bound on equal-volume radius +2.1 %
flattened dot, height/width 0.25: bound on equal-volume radius +8.0 %
V0 lower by 10 %: R_c +5.4 %
```
